**Phase-shifted exposures in an N-photon resist**

For N equal two-beam exposures with fringe phases 2πk/N, the mean dose is proportional to C(2N,N) + 2 cos Nφ, where φ is the fringe phase and C a binomial coefficient. Its visibility, (max−min)/(max+min), is 2/C(2N,N). The program builds the doses from summed fields and asserts this law for N = 1 to 8, along with the harmonics left by other numbers of exposures and other resist orders. It also asserts the unit visibility of the path-entangled state for N = 3, using Fock-space matrices. Further assertions compare the formulas for exposure errors, beam imbalance, polarization, pulse overlap, blur and depletion with direct numerical calculations. In the three-photon example, a 594.7 nm fringe becomes a 198.2 nm pattern with visibility 0.100. A 20 nm blur and a 10% two-photon dose share together reduce this to 0.074. The example uses round model parameters and does not represent a measured resist.

## Check in Python

```python
"""
Result under test: N equal two-beam exposures, fringe phases 2*pi*k/N, in a
resist whose dose is intensity**N, have the mean dose
    I0**N * 2**(-N) * [C(2N,N) + 2*cos(N*phi)],
so the visibility (max-min)/(max+min) is 2/C(2N,N).
phi: fringe phase; I0: fringe-averaged intensity; order: photons absorbed;
shifts: phases of the separate exposures; C: binomial coefficient.
Doses are in units of I0**N. The example has N = 3 and round parameters.
"""
import numpy as np
from math import comb, factorial, pi, sqrt, exp, sinh, cosh, log
from scipy import constants as const


def equal_shifts(count):
    return 2 * pi * np.arange(count) / count


def mean_dose(phi, order, shifts, weights=None):
    """Weighted mean of separate exposures, from the summed fields."""
    phi = np.asarray(phi, dtype=float)
    field = (1 + np.exp(1j * (phi[..., None] + shifts))) / sqrt(2)
    return np.average(np.abs(field) ** (2 * order), axis=-1, weights=weights)


def visibility(values):
    return (np.max(values) - np.min(values)) / (np.max(values) + np.min(values))


def harmonics(values):
    """Cosine amplitudes relative to the mean, index = harmonic."""
    spectrum = np.fft.rfft(values) / len(values)
    return 2 * np.abs(spectrum) / spectrum[0].real


grid = 2 * pi * np.arange(1680) / 1680

# Main law, from fields, for several photon orders
for n in range(1, 9):
    dose = mean_dose(grid, n, equal_shifts(n))
    law = (comb(2 * n, n) + 2 * np.cos(n * grid)) / 2**n
    assert np.allclose(dose, law, rtol=1e-11, atol=1e-11)
    assert abs(visibility(dose) - 2 / comb(2 * n, n)) < 1e-11

# Single-exposure harmonics, and other numbers of exposures
for order in range(1, 9):
    single = harmonics(mean_dose(grid, order, np.zeros(1)))
    for m in range(1, order + 1):
        expected = 2 * comb(2 * order, order - m) / comb(2 * order, order)
        assert abs(single[m] - expected) < 1e-11
    for count in range(1, 9):
        dose = mean_dose(grid, order, equal_shifts(count))
        amp = harmonics(dose)
        for m in range(1, order + 1):
            target = single[m] if m % count == 0 else 0.0
            assert abs(amp[m] - target) < 1e-11
        if count <= order < 2 * count:
            assert abs(visibility(dose) - 2 * comb(2 * order, order - count)
                       / comb(2 * order, order)) < 1e-11
        if count > order:
            assert visibility(dose) < 1e-11

# Two exposures of any phases and weights cannot clear harmonics 1 and 2
w = np.linspace(0.0, 1.0, 101)[:, None]
angle = np.linspace(0, 2 * pi, 721)[None, :]
residue = sum(np.abs(w + (1 - w) * np.exp(1j * m * angle))**2 for m in (1, 2))
assert residue.min() > 0.4

# Large-order law with its first correction
large = 40
ratio = (2 / comb(2 * large, large)) / (2 * sqrt(pi * large) / 4**large)
assert abs(ratio - (1 + 1 / (8 * large))) < 2e-5

# Path-entangled state of N photons: absorption rate from Fock matrices
N = 3
lower = np.diag(np.sqrt(np.arange(1, N + 1)), 1)
unit = np.eye(N + 1)
state = np.zeros((N + 1)**2)
state[N] = state[N * (N + 1)] = 1 / sqrt(2)
entangled = []
for phase in grid[::140]:
    op = np.kron(lower, unit) + np.exp(1j * phase) * np.kron(unit, lower)
    rate = np.linalg.norm(np.linalg.matrix_power(op, N) @ state)**2
    assert abs(rate - factorial(N) * (1 + np.cos(N * phase))) < 1e-10
    entangled.append(rate)
entangled_visibility = visibility(np.array(entangled))

# Example: round inputs
wavelength = 1030e-9
theta_air = np.deg2rad(60.0)
index = 1.6
edge_eV = 3.5
mean_intensity = 0.25e12          # W/cm2, inside the film
breakdown_intensity = 10e12       # W/cm2, rough scale only
pulse_fwhm = 300e-15
field_half_width = 20e-6
blur = 20e-9
background_fraction = 0.10        # two-photon share of the mean dose
power_ratio = 0.9
intensity_error = 0.01
phase_error = np.deg2rad(2.0)
mean_depletion_dose = 0.5         # mean total dose, first-order kinetics

shifts = equal_shifts(N)
V = visibility(mean_dose(grid, N, shifts))
fringe_period = wavelength / (2 * np.sin(theta_air))
pitch = fringe_period / N
theta_film = np.arcsin(np.sin(theta_air) / index)


def film_dose(x, polarization):
    """Mean dose at x from refracted vector plane waves."""
    kx = 2 * pi * index / wavelength * np.sin(theta_film)
    if polarization == "s":
        left = right = np.array([0.0, 1.0, 0.0])
    else:
        left = np.array([np.cos(theta_film), 0.0, -np.sin(theta_film)])
        right = np.array([np.cos(theta_film), 0.0, np.sin(theta_film)])
    total = 0.0
    for shift in shifts:
        vec = (left * np.exp(1j * (kx * x + shift))
               + right * np.exp(-1j * kx * x)) / sqrt(2)
        total += np.vdot(vec, vec).real**N / N
    return total


positions = np.arange(240) * fringe_period / 240
s_pattern = np.array([film_dose(x, "s") for x in positions])
p_pattern = np.array([film_dose(x, "p") for x in positions])
assert abs(visibility(s_pattern) - V) < 1e-11
assert np.allclose(s_pattern, np.roll(s_pattern, 80), atol=1e-11)
assert abs(harmonics(s_pattern)[N] - V) < 1e-11
p_contrast = np.cos(2 * theta_film)
p_law = 2 * (p_contrast / 2)**N / sum(
    comb(N, 2 * j) * comb(2 * j, j) * (p_contrast / 2)**(2 * j)
    for j in range(N // 2 + 1))
V_p = visibility(p_pattern)
assert abs(V_p - p_law) < 1e-11

# Unequal beam powers
unequal = np.mean([np.abs(1 + sqrt(power_ratio) * np.exp(1j * (grid + s)))
                   ** (2 * N) for s in shifts], axis=0)
V_unequal = visibility(unequal)
assert abs(V_unequal - 2 * power_ratio**(N / 2) / sum(
    comb(N, j)**2 * power_ratio**j for j in range(N + 1))) < 1e-11

# One wrong exposure restores lower harmonics
h = harmonics(mean_dose(grid, N, np.zeros(1)))
wrong_weight = (1 + intensity_error)**N
dose_fault = harmonics(mean_dose(grid, N, shifts, [wrong_weight, 1, 1]))
phase_fault = harmonics(mean_dose(grid, N, shifts + [phase_error, 0, 0]))
for m in (1, 2):
    assert abs(dose_fault[m] - h[m] * (wrong_weight - 1)
               / (N - 1 + wrong_weight)) < 1e-11
    assert abs(phase_fault[m] - h[m] * 2 * np.sin(m * phase_error / 2)
               / N) < 1e-11

# Pulse overlap away from the field centre, by time quadrature
T = pulse_fwhm / (2 * sqrt(log(2)))
delay = 2 * field_half_width * np.sin(theta_air) / const.c
times = np.linspace(-6 * T, 6 * T, 601)
early = np.exp(-(times + delay / 2)**2 / (2 * T**2))
late = np.exp(-(times - delay / 2)**2 / (2 * T**2))
coarse = grid[::14]
pulse_dose = np.zeros(len(coarse))
for s in shifts:
    amplitude = early + late * np.exp(1j * (coarse[:, None] + s))
    pulse_dose += np.sum(np.abs(amplitude)**(2 * N), axis=1)
V_edge = visibility(pulse_dose)
q = (delay / T)**2
assert abs(V_edge - 2 * exp(-N * q / 4) / sum(
    comb(N, j)**2 * exp(-j * (N - j) * q / N) for j in range(N + 1))) < 1e-9

# Two-photon background, then Gaussian blur by Gauss-Hermite quadrature
three = mean_dose(grid, 3, shifts)
two = mean_dose(grid, 2, shifts)
mixed = ((1 - background_fraction) * three / three.mean()
         + background_fraction * two / two.mean())
V_mixed = visibility(mixed)
assert abs(V_mixed - V * (1 - background_fraction)) < 1e-11
nodes, node_weights = np.polynomial.hermite.hermgauss(40)
blurred = sum(a * mean_dose(grid + 2 * pi * sqrt(2) * blur * u / fringe_period,
                            N, shifts)
              for u, a in zip(nodes, node_weights)) / sqrt(pi)
V_blur = visibility(blurred)
blur_factor = exp(-2 * pi**2 * blur**2 / pitch**2)
assert abs(V_blur - V * blur_factor) < 1e-10
blurred_two = sum(a * mean_dose(
    grid + 2 * pi * sqrt(2) * blur * u / fringe_period, 2, shifts)
    for u, a in zip(nodes, node_weights)) / sqrt(pi)
V_both = visibility((1 - background_fraction) * blurred / blurred.mean()
                    + background_fraction * blurred_two / blurred_two.mean())
assert abs(V_both - V * blur_factor * (1 - background_fraction)) < 1e-10

# Depletion: integrate the rate equation through the exposures in turn
remaining = np.ones(len(grid))
steps = 200
for s in shifts:
    local = mean_dose(grid, N, np.array([s]))
    rate = mean_depletion_dose * local / (N * three.mean())
    dt = 1 / steps
    for _ in range(steps):
        k1 = -rate * remaining
        k2 = -rate * (remaining + dt * k1 / 2)
        k3 = -rate * (remaining + dt * k2 / 2)
        k4 = -rate * (remaining + dt * k3)
        remaining = remaining + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
converted = 1 - remaining
V_converted = visibility(converted)
conv_amp = harmonics(converted)
assert max(conv_amp[m] for m in (1, 2, 4, 5, 7, 8)) < 1e-9
D = mean_depletion_dose
assert abs(V_converted - sinh(V * D) / (exp(D) - cosh(V * D))) < 1e-9

# Strong-field scales: Gaussian formula against an integrated trajectory in SI
omega = 2 * pi * const.c / wavelength
photon_eV = const.hbar * omega / const.e
assert 2 * photon_eV < edge_eV < 3 * photon_eV
peak_intensity = 2 * mean_intensity
charge_esu = const.e * const.c * 10
Up_erg = (2 * pi * charge_esu**2 * peak_intensity * 1e7
          / (index * const.m_e * 1e3 * const.c * 1e2 * omega**2))
Up_eV = Up_erg * 1e-7 / const.e
E_peak = sqrt(2 * peak_intensity * 1e4 / (index * const.epsilon_0 * const.c))
clock = np.linspace(0, 2 * pi / omega, 4001)
force = const.e * E_peak * np.cos(omega * clock)
velocity = np.concatenate(([0.0], np.cumsum(
    (force[1:] + force[:-1]) / 2 * np.diff(clock)))) / const.m_e
velocity -= velocity[:-1].mean()
quiver_eV = 0.5 * const.m_e * np.mean(velocity[:-1]**2) / const.e
assert abs(quiver_eV / Up_eV - 1) < 1e-5
keldysh = sqrt(edge_eV / (2 * Up_eV))
keldysh_field = (omega * sqrt(2 * const.m_e * edge_eV * const.e)
                 / (const.e * E_peak))
assert abs(keldysh / keldysh_field - 1) < 1e-6
assert Up_eV < 3 * photon_eV - edge_eV

bright = [float(mean_dose(0.0, N, np.array([s]))) for s in shifts]
dark = [float(mean_dose(pi / N, N, np.array([s]))) for s in shifts]

print("Visibility by photon order N (N exposures):")
for n in range(1, 7):
    value = visibility(mean_dose(grid, n, equal_shifts(n)))
    print(f"  N={n}: {value:.6f}")
print(f"Entangled-state visibility, N=3: {entangled_visibility:.4f}")
for order in (4, 5):
    value = visibility(mean_dose(grid, order, shifts))
    print(f"3 exposures, {order}-photon resist: V = {value:.4f}")
print(f"Wavelength: {wavelength*1e9:.0f} nm; index: {index:.1f}")
print(f"Half angle in air: {np.rad2deg(theta_air):.1f} deg")
print(f"Half angle in film: {np.rad2deg(theta_film):.2f} deg")
print(f"Single-exposure fringe period: {fringe_period*1e9:.1f} nm")
print(f"Final pitch: {pitch*1e9:.1f} nm")
print("Bright-point doses (I0^3):", " ".join(f"{d:.3f}" for d in bright))
print("Dark-point doses (I0^3):", " ".join(f"{abs(d):.3f}" for d in dark))
print(f"Mean bright, dark dose: {np.mean(bright):.3f}, {np.mean(dark):.3f} I0^3")
print(f"Space-averaged dose: {three.mean():.3f} I0^3")
print(f"Bright/dark dose ratio: {np.mean(bright)/np.mean(dark):.4f}")
print(f"Ideal visibility: {V:.4f}")
print("One-exposure harmonics 1,2,3:", " ".join(f"{a:.3f}" for a in h[1:4]))
print(f"Intensity error, one exposure: {100*intensity_error:.1f} %")
print(f"  restored harmonics 1,2: {dose_fault[1]:.5f}, {dose_fault[2]:.5f}")
print(f"Phase error, one exposure: {np.rad2deg(phase_error):.1f} deg")
print(f"  restored harmonics 1,2: {phase_fault[1]:.5f}, {phase_fault[2]:.5f}")
print(f"Beam power ratio {power_ratio:.2f}: V = {V_unequal:.5f}")
print(f"p polarization: contrast {p_contrast:.4f}, V = {V_p:.5f}")
print(f"Pulse FWHM: {pulse_fwhm*1e15:.0f} fs; T: {T*1e15:.1f} fs")
print(f"Distance from field centre: {field_half_width*1e6:.0f} um")
print(f"  delay {delay*1e15:.1f} fs, V = {V_edge:.5f}")
print(f"Two-photon dose share {background_fraction:.2f}: V = {V_mixed:.4f}")
print(f"Blur sigma {blur*1e9:.0f} nm: factor {blur_factor:.4f}, V = {V_blur:.5f}")
print(f"Blur and two-photon background together: V = {V_both:.5f}")
print(f"Depletion, mean dose {D:.2f}: conversion V = {V_converted:.5f}")
print(f"Photon energy: {photon_eV:.4f} eV; edge: {edge_eV:.2f} eV")
print(f"Two, three photons: {2*photon_eV:.3f}, {3*photon_eV:.3f} eV")
print(f"Three-photon excess over edge: {3*photon_eV-edge_eV:.4f} eV")
print(f"Mean, peak intensity: {mean_intensity/1e12:.2f}, "
      f"{peak_intensity/1e12:.2f} TW/cm2")
print(f"Peak field in film: {E_peak/1e8:.2f} MV/cm")
print(f"Ponderomotive energy: {Up_eV:.4f} eV")
print(f"Keldysh parameter: {keldysh:.2f}")
print(f"Rough breakdown scale: {breakdown_intensity/1e12:.0f} TW/cm2")
print(f"Breakdown/peak intensity: {breakdown_intensity/peak_intensity:.0f}")
print("every check passed")
```

Printed output:

```
Visibility by photon order N (N exposures):
  N=1: 1.000000
  N=2: 0.333333
  N=3: 0.100000
  N=4: 0.028571
  N=5: 0.007937
  N=6: 0.002165
Entangled-state visibility, N=3: 1.0000
3 exposures, 4-photon resist: V = 0.2286
3 exposures, 5-photon resist: V = 0.3571
Wavelength: 1030 nm; index: 1.6
Half angle in air: 60.0 deg
Half angle in film: 32.77 deg
Single-exposure fringe period: 594.7 nm
Final pitch: 198.2 nm
Bright-point doses (I0^3): 8.000 0.125 0.125
Dark-point doses (I0^3): 3.375 0.000 3.375
Mean bright, dark dose: 2.750, 2.250 I0^3
Space-averaged dose: 2.500 I0^3
Bright/dark dose ratio: 1.2222
Ideal visibility: 0.1000
One-exposure harmonics 1,2,3: 1.500 0.600 0.100
Intensity error, one exposure: 1.0 %
  restored harmonics 1,2: 0.01500, 0.00600
Phase error, one exposure: 2.0 deg
  restored harmonics 1,2: 0.01745, 0.01396
Beam power ratio 0.90: V = 0.09975
p polarization: contrast 0.4141, V = 0.01412
Pulse FWHM: 300 fs; T: 180.2 fs
Distance from field centre: 20 um
  delay 115.5 fs, V = 0.09367
Two-photon dose share 0.10: V = 0.0900
Blur sigma 20 nm: factor 0.8180, V = 0.08180
Blur and two-photon background together: V = 0.07362
Depletion, mean dose 0.50: conversion V = 0.07726
Photon energy: 1.2037 eV; edge: 3.50 eV
Two, three photons: 2.407, 3.611 eV
Three-photon excess over edge: 0.1112 eV
Mean, peak intensity: 0.25, 0.50 TW/cm2
Peak field in film: 15.34 MV/cm
Ponderomotive energy: 0.0310 eV
Keldysh parameter: 7.52
Rough breakdown scale: 10 TW/cm2
Breakdown/peak intensity: 20
every check passed
```
